**Nearest-neighbour distance and tunnel splitting of random deep traps**

For traps of density $n$ at random positions, the mean nearest-neighbour distance is $\bar R=\Gamma(4/3)(3/4\pi n)^{1/3}$. Two equal levels of depth $E$ split by $\Delta=4EC^2e^{-\kappa R}/(\kappa R)$, where $R$ is their distance, $\kappa$ the decay constant outside the well and $C^2$ the squared tail amplitude relative to a point trap. The program asserts the distance statistics and the close-pair fraction against 200000 random points in a periodic box. It asserts the tail amplitude and the midplane flux integral against quadrature, and the splitting at 1.2 and 1.6 nm against grid diagonalization of the two-well Hamiltonian, within 5 per cent. The far-trap weight for mismatched levels is compared with diagonalization of a two-site matrix. For $10^{19}$ traps per cubic centimetre, a depth of 1.5 eV and a mass of 0.5 electron masses, the output shows a mean distance of 2.57 nm and a splitting of about 20 micro-eV, some 1300 times below $kT$ at 300 K. About 6 per cent of the traps have a neighbour close enough for the splitting to exceed $kT$.

## Numerical check

```python
"""
Result under test: randomly placed traps of density n have mean nearest-neighbour
distance Gamma(4/3)*(3/(4 pi n))**(1/3), and two equal deep levels split by
    Delta(R) = 4 E C2 exp(-kappa R)/(kappa R),
    C2 = k^2/(k^2 + kappa^2) * exp(2 kappa a)/(1 + kappa a).
E: level depth, kappa: decay constant outside the well, k: wave number inside it,
a: radius of the spherical well that models a trap, R: centre distance,
C2: squared outer amplitude relative to a point trap.
At the mean distance Delta is far below kT, but a minority of close pairs is not.
Lengths are in nm and energies in eV unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.spatial import cKDTree
from scipy.special import gamma

density_cm3 = 1e19
density = density_cm3 * 1e-21
depth = 1.5
mass = 0.5
radius = 0.25
temperature = 300.0
kT = const.k * temperature / const.e


def kinetic_factor(m):
    """hbar^2/(2 m) in eV nm^2, m in electron masses."""
    return const.hbar**2 / (2 * m * const.m_e) / const.e * 1e18


def decay(m):
    return np.sqrt(depth / kinetic_factor(m))


def inner_wave_number(m):
    """Lowest root of k cot(k a) = -kappa."""
    q = decay(m)
    return brentq(lambda k: k * np.cos(k * radius) + q * np.sin(k * radius),
                  np.pi / 2 / radius, np.pi / radius)


def edge_factor(m):
    k = inner_wave_number(m)
    return k**2 / (k**2 + decay(m)**2)


def amplitude2(m):
    x = decay(m) * radius
    return edge_factor(m) * np.exp(2 * x) / (1 + x)


def splitting(R, m=mass):
    x = decay(m) * R
    return 4 * depth * amplitude2(m) * np.exp(-x) / x


def critical_distance(m):
    return brentq(lambda R: np.log(splitting(R, m) / kT), 0.6, 5.0)


def fraction_closer(R):
    return 1 - np.exp(-4 * np.pi * density * R**3 / 3)


def neighbour_density(R):
    return 4 * np.pi * density * R**2 * np.exp(-4 * np.pi * density * R**3 / 3)


# Nearest-neighbour statistics: formulas against random points in a periodic box
scale = (3 / (4 * np.pi * density)) ** (1 / 3)
mean_R = gamma(4 / 3) * scale
median_R = np.log(2) ** (1 / 3) * scale
count = 200000
box = (count / density) ** (1 / 3)
points = np.random.default_rng(7).random((count, 3)) * box
sample_R = cKDTree(points, boxsize=box).query(points, k=2)[0][:, 1]
assert abs(sample_R.mean() / mean_R - 1) < 0.005
assert abs(np.median(sample_R) / median_R - 1) < 0.005

# Single well: outer amplitude from direct normalization by quadrature
kappa = decay(mass)
hb = kinetic_factor(mass)
k_in = inner_wave_number(mass)
well_depth = hb * (k_in**2 + kappa**2)
C2 = amplitude2(mass)
inside = quad(lambda r: np.sin(k_in * r)**2, 0, radius)[0]
edge = np.sin(k_in * radius)
outside = quad(lambda r: (edge * np.exp(-kappa * (r - radius)))**2,
               radius, radius + 12 / kappa)[0]
outer_coefficient2 = (edge * np.exp(kappa * radius))**2 / (inside + outside)
assert abs(outer_coefficient2 / (2 * kappa) / C2 - 1) < 1e-6

# Midplane flux integral at the mean distance, by quadrature
half = mean_R / 2
norm2 = outer_coefficient2 / (4 * np.pi)


def flux_integrand(rho):
    r = np.hypot(rho, half)
    psi2 = norm2 * np.exp(-2 * kappa * (r - half)) / r**2
    slope = -(kappa + 1 / r) * half / r
    return 2 * np.pi * rho * psi2 * slope


flux = quad(flux_integrand, 0, 8.0, limit=200)[0] * np.exp(-2 * kappa * half)
flux_splitting = -4 * hb * flux
delta_mean = splitting(mean_R)
assert abs(flux_splitting / delta_mean - 1) < 1e-5


# Two-well Hamiltonian on an axisymmetric grid, midplane at z = 0
def grid_level(R, parity, h=0.0125, margin=1.6, sub=8):
    n_rho = int(round(margin / h))
    n_z = int(round((R / 2 + margin) / h))
    fine_rho = (np.arange(n_rho * sub) + 0.5) * h / sub
    fine_z = (np.arange(n_z * sub) + 0.5) * h / sub
    in_well = (fine_rho[:, None]**2 + (fine_z[None, :] - R / 2)**2) < radius**2
    weighted = (in_well * fine_rho[:, None]).reshape(n_rho, sub, n_z, sub)
    rho = (np.arange(n_rho) + 0.5) * h
    filling = weighted.sum(axis=(1, 3)) / (rho[:, None] * sub**2)
    faces = np.arange(1, n_rho) * h
    off_rho = -faces / np.sqrt(rho[:-1] * rho[1:])
    T_rho = diags([off_rho, np.full(n_rho, 2.0), off_rho], [-1, 0, 1])
    diag_z = np.full(n_z, 2.0)
    diag_z[0] -= parity
    off_z = -np.ones(n_z - 1)
    T_z = diags([off_z, diag_z, off_z], [-1, 0, 1])
    H = hb / h**2 * (kron(T_rho, identity(n_z)) + kron(identity(n_rho), T_z))
    H = (H - diags(well_depth * filling.ravel())).tocsc()
    start = np.ones(n_rho * n_z)
    return eigsh(H, k=1, sigma=-1.8, which="LM", v0=start,
                 return_eigenvectors=False)[0]


grid_results = []
for R in (1.2, 1.6):
    even, odd = grid_level(R, 1), grid_level(R, -1)
    assert abs((even + odd) / 2 + depth) < 0.03
    # 5 percent covers the grid error of kappa, magnified by the exponent
    assert abs((odd - even) / splitting(R) - 1) < 0.05
    grid_results.append((R, odd - even, splitting(R)))

# Close pairs and the average over all other traps
R_c = critical_distance(mass)
close_fraction = fraction_closer(R_c)
rest_average = quad(lambda R: neighbour_density(R) * splitting(R),
                    R_c, 12.0, limit=200)[0] / (1 - close_fraction)
is_close = sample_R < R_c
assert abs(is_close.mean() / close_fraction - 1) < 0.05
assert abs(splitting(sample_R[~is_close]).mean() / rest_average - 1) < 0.05
assert R_c > 2 * radius
assert rest_average > 10 * delta_mean

# Weight on the far trap for a level mismatch equal to kT
mismatch = kT


def far_weight(delta):
    root = np.hypot(mismatch, delta)
    return delta**2 / (2 * root * (root + mismatch))


for delta in (delta_mean, kT):
    two_site = np.array([[-mismatch / 2, -delta / 2], [-delta / 2, mismatch / 2]])
    lowest = np.linalg.eigh(two_site)[1][:, 0]
    assert abs(lowest[1]**2 / far_weight(delta) - 1) < 1e-6

# Thermal population difference from Boltzmann weights
upper = np.exp(-delta_mean / kT)
population_difference = (1 - upper) / (1 + upper)
assert abs(population_difference / np.tanh(delta_mean / (2 * kT)) - 1) < 1e-8

masses = (0.3, 0.4, 0.5)
for m in masses:
    assert splitting(mean_R, m) < 0.02 * kT

print(f"trap density: {density_cm3:.1e} cm^-3")
print(f"level depth E: {depth:.2f} eV")
print(f"effective mass: {mass:.2f} electron masses")
print(f"well radius a: {radius:.2f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT*1e3:.2f} meV")
print(f"n^(-1/3): {density**(-1/3):.3f} nm")
print(f"mean nearest-neighbour distance: {mean_R:.3f} nm")
print(f"same, random points: {sample_R.mean():.3f} nm")
print(f"number of random points: {count}")
print(f"median nearest-neighbour distance: {median_R:.3f} nm")
print(f"hbar^2/(2m): {hb:.5f} eV nm^2")
print(f"decay constant kappa: {kappa:.3f} nm^-1")
print(f"inner wave number k: {k_in:.3f} nm^-1")
print(f"well depth: {well_depth:.3f} eV")
print(f"kappa a: {kappa*radius:.3f} (no unit)")
print(f"k^2/(k^2 + kappa^2): {edge_factor(mass):.4f} (no unit)")
print(f"amplitude factor C^2: {C2:.3f} (no unit)")
print(f"kappa R at mean distance: {kappa*mean_R:.3f} (no unit)")
print(f"exp(-kappa R) at mean distance: {np.exp(-kappa*mean_R):.3e} (no unit)")
print(f"point-trap splitting at mean distance: {delta_mean/C2*1e6:.2f} micro-eV")
print(f"splitting at mean distance: {delta_mean*1e6:.2f} micro-eV")
print(f"same, midplane quadrature: {flux_splitting*1e6:.2f} micro-eV")
print(f"median splitting: {splitting(median_R)*1e6:.2f} micro-eV")
print(f"splitting/kT at mean distance: {delta_mean/kT:.3e} (no unit)")
print(f"kT/splitting at mean distance: {kT/delta_mean:.0f} (no unit)")
print(f"thermal population difference: {population_difference:.3e} (no unit)")
for R, numeric, formula in grid_results:
    print(f"R = {R:.1f} nm, splitting: grid {numeric*1e3:.3f} meV, "
          f"formula {formula*1e3:.3f} meV")
print(f"distance where splitting = kT: {R_c:.3f} nm")
print(f"traps with a closer neighbour: {close_fraction*100:.2f} percent")
print(f"same, random points: {is_close.mean()*100:.2f} percent")
print(f"average splitting of the other traps: {rest_average*1e3:.3f} meV")
print(f"that average / splitting at mean distance: {rest_average/delta_mean:.1f}")
print(f"level mismatch: {mismatch*1e3:.2f} meV")
print(f"far-trap weight at mean distance: {far_weight(delta_mean):.3e} (no unit)")
print(f"far-trap weight when splitting = kT: {far_weight(kT):.4f} (no unit)")
for m in masses:
    print(f"mass {m:.1f}: splitting at mean distance "
          f"{splitting(mean_R, m)*1e6:.1f} micro-eV, "
          f"kT/splitting {kT/splitting(mean_R, m):.0f}, "
          f"close traps {fraction_closer(critical_distance(m))*100:.1f} percent")
print("tests ok")
```

Printed output:

```
trap density: 1.0e+19 cm^-3
level depth E: 1.50 eV
effective mass: 0.50 electron masses
well radius a: 0.25 nm
temperature: 300 K
thermal energy kT: 25.85 meV
n^(-1/3): 4.642 nm
mean nearest-neighbour distance: 2.571 nm
same, random points: 2.570 nm
number of random points: 200000
median nearest-neighbour distance: 2.548 nm
hbar^2/(2m): 0.07620 eV nm^2
decay constant kappa: 4.437 nm^-1
inner wave number k: 8.256 nm^-1
well depth: 6.694 eV
kappa a: 1.109 (no unit)
k^2/(k^2 + kappa^2): 0.7759 (no unit)
amplitude factor C^2: 3.382 (no unit)
kappa R at mean distance: 11.408 (no unit)
exp(-kappa R) at mean distance: 1.110e-05 (no unit)
point-trap splitting at mean distance: 5.84 micro-eV
splitting at mean distance: 19.75 micro-eV
same, midplane quadrature: 19.75 micro-eV
median splitting: 22.07 micro-eV
splitting/kT at mean distance: 7.640e-04 (no unit)
kT/splitting at mean distance: 1309 (no unit)
thermal population difference: 3.820e-04 (no unit)
R = 1.2 nm, splitting: grid 18.559 meV, formula 18.569 meV
R = 1.6 nm, splitting: grid 2.357 meV, formula 2.361 meV
distance where splitting = kT: 1.137 nm
traps with a closer neighbour: 5.98 percent
same, random points: 5.97 percent
average splitting of the other traps: 1.067 meV
that average / splitting at mean distance: 54.0
level mismatch: 25.85 meV
far-trap weight at mean distance: 1.459e-07 (no unit)
far-trap weight when splitting = kT: 0.1464 (no unit)
mass 0.3: splitting at mean distance 249.0 micro-eV, kT/splitting 104, close traps 10.8 percent
mass 0.4: splitting at mean distance 64.1 micro-eV, kT/splitting 403, close traps 7.7 percent
mass 0.5: splitting at mean distance 19.8 micro-eV, kT/splitting 1309, close traps 6.0 percent
tests ok
```
